**Thermal injection velocity: definition against formula**

The program tests the result \(v_{\rm inj}=\sqrt{2k_BT/(\pi m)}\) for nondegenerate electrons of mass \(m\) at temperature \(T\), where \(v_{\rm inj}\) is the one-way flux divided by the density of forward-moving electrons. It asserts that quadrature of this definition agrees with the formula in one, two and three dimensions, and in one dimension also for a second mass and temperature. It also asserts that the equilibrium one-way flux divided by the total density is \(v_{\rm inj}/2\). For a two-dimensional channel, direct Fermi–Dirac integration is compared with the density formula and, at the two lower densities, with the first degeneracy correction. The current per width at the lowest density is compared with the integrated flux. For \(m=0.19\,m_e\) and \(T=300\) K the output gives \(v_{\rm inj}=1.234\times10^7\) cm/s. The Fermi–Dirac mean velocity exceeds this by 0.14%, 1.4% and 15% at forward densities of \(10^{10}\), \(10^{11}\) and \(10^{12}\) cm\(^{-2}\).

## Verification by program

```python
"""
Result under test: nondegenerate electrons of mass m at temperature T,
restricted to those moving towards +x, have the mean x velocity
    v_inj = sqrt(2 kB T / (pi m)).
The definition is (one-way flux) / (density of forward-moving electrons).
Also tested: the equilibrium one-way flux per TOTAL density is v_inj / 2, and
in a two-dimensional channel (one subband, one valley, two spins)
    n_forward = N_forward ln(1 + z),  N_forward = m kB T / (2 pi hbar^2),
    v / v_inj = 1 + (1/2 - 2**-1.5) z + O(z^2),
where z = exp((Fermi level - subband bottom) / (kB T)).
SI units are used inside the program.
"""
import numpy as np
from scipy.integrate import quad
from scipy.constants import k as kB, hbar, m_e, e as charge, pi


def injection_velocity(mass, temperature):
    return np.sqrt(2 * kB * temperature / (pi * mass))


def gauss_grid(low, high, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    half = 0.5 * (high - low)
    return low + half * (nodes + 1), half * weights


def one_dimensional_integrals(mass, temperature):
    """Forward flux, forward density and total density, common prefactor."""
    cut = 12 * np.sqrt(kB * temperature / mass)

    def weight(v):
        return np.exp(-mass * v**2 / (2 * kB * temperature))

    flux = quad(lambda v: v * weight(v), 0, cut)[0]
    forward = quad(weight, 0, cut)[0]
    total = quad(weight, -cut, cut, points=[0])[0]
    return flux, forward, total


def half_plane_integrals(mass, temperature, occupation):
    """Sheet density (1/m^2) and flux (1/(m s)) of states with kx > 0."""
    k_unit = np.sqrt(mass * kB * temperature) / hbar
    kx, wx = gauss_grid(0, 12 * k_unit, 160)
    ky, wy = gauss_grid(-12 * k_unit, 12 * k_unit, 240)
    energy = hbar**2 * (kx[:, None]**2 + ky[None, :]**2) / (2 * mass)
    filled = occupation(energy / (kB * temperature))
    measure = 2 / (2 * pi)**2 * wx[:, None] * wy[None, :]
    velocity = hbar * kx[:, None] / mass
    return np.sum(measure * filled), np.sum(measure * filled * velocity)


def half_space_mean(mass, temperature):
    """Boltzmann mean of vx over the forward hemisphere, spherical grid."""
    speed, ws = gauss_grid(0, 12 * np.sqrt(kB * temperature / mass), 160)
    angle, wa = gauss_grid(0, pi / 2, 60)
    boltzmann = np.exp(-mass * speed**2 / (2 * kB * temperature))
    measure = (ws * speed**2 * boltzmann)[:, None] * (wa * np.sin(angle))
    vx = speed[:, None] * np.cos(angle)
    return np.sum(measure * vx) / np.sum(measure)


mass_ratio, T = 0.19, 300.0
m = mass_ratio * m_e
v_inj = injection_velocity(m, T)
v_rms = np.sqrt(kB * T / m)

# Definition against formula, for the example and for a second case
for test_mass, test_T in ((m, T), (0.5 * m_e, 77.0)):
    flux, forward, total = one_dimensional_integrals(test_mass, test_T)
    formula = injection_velocity(test_mass, test_T)
    assert abs(flux / forward / formula - 1) < 1e-7
    assert abs(flux / total / (formula / 2) - 1) < 1e-7

flux_1d, forward_1d, total_1d = one_dimensional_integrals(m, T)
# The two integrals separately
assert abs(flux_1d / (kB * T / m) - 1) < 1e-7
assert abs(forward_1d / np.sqrt(pi * kB * T / (2 * m)) - 1) < 1e-7

# The mean does not depend on the number of dimensions
density_2d, flux_2d = half_plane_integrals(m, T, lambda u: np.exp(-u))
mean_2d = flux_2d / density_2d
mean_3d = half_space_mean(m, T)
assert abs(mean_2d / v_inj - 1) < 1e-8
assert abs(mean_3d / v_inj - 1) < 1e-8

# The value named in the task, to two significant digits
assert round(v_inj * 100 / 1e7, 1) == 1.2

print(f"mass ratio m/m_e = {mass_ratio}")
print(f"temperature = {T:.0f} K")
print(f"kB T = {kB * T:.4e} J")
print(f"mass m = {m:.4e} kg")
print(f"kB T / m (numerator integral) = {kB * T / m:.4e} m^2/s^2")
print(f"denominator integral = {forward_1d:.4e} m/s")
print(f"rms velocity component = {v_rms:.4e} m/s")
print(f"factor sqrt(2/pi) = {np.sqrt(2 / pi):.4f}")
print(f"v_inj, formula = {v_inj:.4e} m/s")
print(f"v_inj, formula = {v_inj * 100:.3e} cm/s")
print(f"v_inj, 1D quadrature = {flux_1d / forward_1d * 100:.3e} cm/s")
print(f"v_inj, 2D quadrature = {mean_2d * 100:.3e} cm/s")
print(f"v_inj, 3D quadrature = {mean_3d * 100:.3e} cm/s")
print(f"equilibrium one-way flux / total density = "
      f"{flux_1d / total_1d * 100:.3e} cm/s")

# Fermi-Dirac statistics in the two-dimensional channel
N_forward = m * kB * T / (2 * pi * hbar**2)
slope = 0.5 - 2**-1.5
print(f"N_forward = {N_forward * 1e-4:.3e} cm^-2")
print(f"first-order coefficient of z = {slope:.4f}")
previous_ratio = 1.0
for density_cm in (1e10, 1e11, 1e12):
    density = density_cm * 1e4
    z = np.expm1(density / N_forward)
    found_density, found_flux = half_plane_integrals(
        m, T, lambda u: z / (np.exp(u) + z))
    assert abs(found_density / density - 1) < 1e-7
    ratio = found_flux / found_density / v_inj
    assert ratio > previous_ratio
    previous_ratio = ratio
    first_order = 1 + slope * z
    if z < 0.2:
        # the neglected terms are of order z^2
        assert abs(ratio - first_order) < 0.1 * z**2
    print(f"n_forward = {density_cm:.0e} cm^-2: z = {z:.5f}, "
          f"v/v_inj = {ratio:.5f}, first order = {first_order:.5f}")
    print(f"   Fermi-Dirac mean velocity = {ratio * v_inj * 100:.3e} cm/s")
    if density_cm == 1e10:
        current = charge * density * v_inj
        # Boltzmann current differs by the small degeneracy correction
        assert abs(charge * found_flux / current - 1) < 2e-3
        print(f"   current per width q n v_inj = {current:.3f} A/m")
        print(f"   current per width, Fermi-Dirac = "
              f"{charge * found_flux:.3f} A/m")

print("done: every assertion held")
```

Running it gives:

```
mass ratio m/m_e = 0.19
temperature = 300 K
kB T = 4.1419e-21 J
mass m = 1.7308e-31 kg
kB T / m (numerator integral) = 2.3931e+10 m^2/s^2
denominator integral = 1.9388e+05 m/s
rms velocity component = 1.5470e+05 m/s
factor sqrt(2/pi) = 0.7979
v_inj, formula = 1.2343e+05 m/s
v_inj, formula = 1.234e+07 cm/s
v_inj, 1D quadrature = 1.234e+07 cm/s
v_inj, 2D quadrature = 1.234e+07 cm/s
v_inj, 3D quadrature = 1.234e+07 cm/s
equilibrium one-way flux / total density = 6.172e+06 cm/s
N_forward = 1.026e+12 cm^-2
first-order coefficient of z = 0.1464
n_forward = 1e+10 cm^-2: z = 0.00979, v/v_inj = 1.00143, first order = 1.00143
   Fermi-Dirac mean velocity = 1.236e+07 cm/s
   current per width q n v_inj = 1.978 A/m
   current per width, Fermi-Dirac = 1.980 A/m
n_forward = 1e+11 cm^-2: z = 0.10238, v/v_inj = 1.01433, first order = 1.01499
   Fermi-Dirac mean velocity = 1.252e+07 cm/s
n_forward = 1e+12 cm^-2: z = 1.65046, v/v_inj = 1.14717, first order = 1.24170
   Fermi-Dirac mean velocity = 1.416e+07 cm/s
done: every assertion held
```
